# Recombination Current in the Depletion Region of a Forward-Biased Junction: a program that tests the result

```python
# Result under test: forward recombination current density of a p-n junction,
#   J = (pi/2) * k*T*ni/(tau*E) * exp(q*V/(2*k*T)),
# for traps at the intrinsic level, equal lifetimes tau, local field E,
# intrinsic density ni, forward bias V and temperature T.
# u = qV/kT; b = exp(-u/2); y = potential from the n=p plane in units kT/q;
# Y = value of y at the n-side edge of a symmetric junction.
# All calculations are in SI; printed values use device units.
import numpy as np
import sympy as sp
from mpmath import catalan
from scipy.constants import k, e as q, hbar, m_e, epsilon_0
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough typical silicon values and chosen operating conditions
T = 300.0
V = 0.25
ni = 1e16
doping = 1e22
tau = 1e-8
eps = 11.7 * epsilon_0
mu_n, mu_p = 0.12, 0.042
gap_eV = 1.12
band_states = 2e25
tunnel_mass = 0.25 * m_e
vt = k * T / q


def limit_current(bias, field, temp=T, dens=ni, life=tau):
    return (np.pi / 2 * k * temp * dens / (life * field)
            * np.exp(q * bias / (2 * k * temp)))


def closed_current(bias, field):
    u = bias / vt
    return (k * T * ni / (tau * field) * np.sqrt(np.expm1(u))
            * np.arccos(np.exp(-u / 2)))


def trap_rate(n, p, life_n=tau, life_p=tau, offset=0.0):
    n1, p1 = ni * np.exp(offset), ni * np.exp(-offset)
    return (n * p - ni**2) / (life_p * (n + n1) + life_n * (p + p1))


def direct_current(bias, field, **trap):
    x = np.linspace(-45 * vt / field, 45 * vt / field, 18001)
    n = ni * np.exp((bias / 2 + field * x) / vt)
    p = ni * np.exp((bias / 2 - field * x) / vt)
    return q * trapezoid(trap_rate(n, p, **trap), x)


def junction(bias, temp=T, dens=ni):
    drop = 2 * k * temp / q * np.log(doping / dens) - bias
    field = np.sqrt(q * doping * drop / eps)
    return drop, field, 2 * drop / field


def diffusion_current(bias, temp=T, dens=ni):
    speeds = sum(np.sqrt(mu * k * temp / q / tau) for mu in (mu_n, mu_p))
    return q * dens**2 / doping * speeds * np.expm1(q * bias / (k * temp))


# Trap occupancy from the balance of capture and emission
n_s, p_s, i_s, t_s, f_s = sp.symbols("n p i t f", positive=True)
electron_capture = (n_s * (1 - f_s) - i_s * f_s) / t_s
hole_capture = (p_s * f_s - i_s * (1 - f_s)) / t_s
occupancy = sp.solve(sp.Eq(electron_capture, hole_capture), f_s)[0]
claimed_rate = (n_s * p_s - i_s**2) / (t_s * (n_s + p_s + 2 * i_s))
assert sp.simplify(electron_capture.subs(f_s, occupancy) - claimed_rate) == 0

# Constant-field integral, its large-bias limit and its small-bias limit
drop, field, width = junction(V)
for bias in (0.002, 0.05, V, 0.6):
    assert np.isclose(direct_current(bias, field),
                      closed_current(bias, field), rtol=1e-7)
assert np.isclose(direct_current(0.6, field), limit_current(0.6, field),
                  rtol=2e-5)
b = np.exp(-V / (2 * vt))
closed = closed_current(V, field)
limit = limit_current(V, field)
assert abs((1 - direct_current(V, field) / limit) - 2 * b / np.pi) < b**2
small_bias = 1e-5
assert np.isclose(direct_current(small_bias, field),
                  ni * q * small_bias / (tau * field), rtol=1e-3)

# Unequal lifetimes and a trap away from the intrinsic level
unequal = direct_current(0.6, field, life_n=10 * tau, life_p=tau)
assert np.isclose(unequal, limit_current(0.6, field,
                  life=np.sqrt(10) * tau), rtol=1e-4)
offset_eV = 0.10
offset = offset_eV / vt
offset_b = b * np.cosh(offset)
offset_current = direct_current(V, field, offset=offset)
offset_formula = (k * T * ni / (tau * field) * np.sinh(V / (2 * vt))
                  * 2 * np.arccos(offset_b) / np.sqrt(1 - offset_b**2))
assert np.isclose(offset_current, offset_formula, rtol=1e-7)

# Width of the recombination layer from the actual rate
n_mid = ni * np.exp(V / (2 * vt))
peak_rate = trap_rate(n_mid, n_mid)
half_y = brentq(lambda y: trap_rate(n_mid * np.exp(y), n_mid * np.exp(-y))
                - peak_rate / 2, 0, 5)
assert np.isclose(np.cosh(half_y), 2 + b, rtol=1e-9)
layer_width = 2 * half_y * vt / field

# Loss from finite junction edges
Y = np.log(doping / n_mid)
edge_loss = 1 - 2 * quad(lambda y: 1 / np.cosh(y), 0, Y)[0] / np.pi
assert np.isclose(edge_loss, 4 * np.exp(-Y) / np.pi, rtol=1e-3)


# Poisson field including mobile charge. The neutral-region plateau in
# the recombination rate is subtracted so that the integral converges at
# the edges. diffusion_current starts at the depletion edges, so the small
# plateau contribution inside the junction is counted in neither current.
def field_square_shape(y, edge):
    return edge - y - (np.cosh(edge) - np.cosh(y)) / np.sinh(edge)


def varying_field_integral(edge, b_value):
    centre = field_square_shape(0, edge)
    plateau = 1 / (np.cosh(edge) + b_value)

    def integrand(y):
        excess = 1 / (np.cosh(y) + b_value) - plateau
        return excess * np.sqrt(centre / field_square_shape(y, edge))
    return 2 * quad(integrand, 0, edge - 1e-3, epsabs=1e-10, limit=300)[0]


def poisson_current(bias):
    middle = ni * np.exp(bias / (2 * vt))
    edge = np.arcsinh(doping / (2 * middle))
    centre_field = np.sqrt(2 * k * T * doping / eps
                           * field_square_shape(0, edge))
    value = (k * T * ni / (tau * centre_field) * np.sinh(bias / (2 * vt))
             * varying_field_integral(edge, np.exp(-bias / (2 * vt))))
    return value, centre_field


poisson_j, poisson_field = poisson_current(V)
charge_integral = quad(lambda y: q * (doping - 2 * n_mid * np.sinh(y)) * vt,
                       0, np.arcsinh(doping / (2 * n_mid)))[0]
assert np.isclose(poisson_field**2, 2 * charge_integral / eps, rtol=1e-8)
large_Y = 60.0
variation = varying_field_integral(large_Y, 0.0) / np.pi - 1
leading = 2 * float(catalan) / (np.pi * (large_Y - 1))
second = 3 * np.pi**2 / (32 * (large_Y - 1)**2)
assert abs(variation - leading - second) < 5e-5

# Local ideality factor when the field follows the bias
dv = 1e-3
slope = vt * np.log(poisson_current(V + dv)[0]
                    / poisson_current(V - dv)[0]) / (2 * dv)
simple_slope = 0.5 + vt / (2 * drop)
assert slope > 0.5 and np.isclose(slope, simple_slope, rtol=0.05)

# Continuity equations in a prescribed depletion potential. The unknown
# sag is one minus the carrier density divided by its flat-level value.
points = 3001
x = np.linspace(-width / 2, width / 2, points)
h = x[1] - x[0]
y_grid = np.sign(x) * Y * (1 - (1 - 2 * np.abs(x) / width)**2)
volume = np.full(points, h)
volume[[0, -1]] /= 2
equilibrium = np.exp(-V / vt)
D_n, D_p = mu_n * vt, mu_p * vt
exit_n = np.sqrt(D_n / tau) * n_mid * np.exp(-Y)
exit_p = np.sqrt(D_p / tau) * n_mid * np.exp(-Y)


def solve_sag(partner, weight, diffusivity, exit_rate):
    link = diffusivity * n_mid * np.exp((y_grid[1:] + y_grid[:-1]) / 2) / h
    matrix = np.zeros((3, points))
    matrix[0, 1:] = -link
    matrix[2, :-1] = -link
    matrix[1, :-1] += link
    matrix[1, 1:] += link
    matrix[1] += volume * weight * partner
    source = volume * weight * (partner - equilibrium)
    matrix[1, 0] += exit_rate
    source[0] += exit_rate * (1 - equilibrium)
    matrix[1, -1], matrix[2, -2], source[-1] = 1.0, 0.0, 0.0
    return solve_banded((1, 1), matrix, source)


def rate_weight(a, c):
    n = n_mid * np.exp(y_grid) * a
    p = n_mid * np.exp(-y_grid) * c
    return n_mid**2 / (tau * (n + p + 2 * ni))


electron = np.ones(points)
hole = np.ones(points)
flat_rec = q * np.sum(volume * rate_weight(electron, hole)
                      * (1 - equilibrium))
for iteration in range(40):
    old_electron, old_hole = electron.copy(), hole.copy()
    weight = rate_weight(electron, hole)
    electron_sag = solve_sag(hole, weight, D_n, exit_n)
    electron = 1 - electron_sag
    weight = rate_weight(electron, hole)
    hole_sag = solve_sag(electron[::-1], weight[::-1], D_p, exit_p)[::-1]
    hole = 1 - hole_sag
    change = max(np.max(np.abs(electron - old_electron)),
                 np.max(np.abs(hole - old_hole)))
    if change < 1e-11:
        break
assert change < 1e-11
solved_rec = q * np.sum(volume * rate_weight(electron, hole)
                        * (electron * hole - equilibrium))
solved_diff = q * (exit_n * (electron[0] - equilibrium)
                   + exit_p * (hole[-1] - equilibrium))
diff = diffusion_current(V)
assert np.isclose(solved_rec, flat_rec, rtol=0.01)
assert np.isclose(solved_rec + solved_diff, flat_rec + diff, rtol=0.01)
middle_drop = -vt * np.log1p(-electron_sag[points // 2])
edge_drop = -vt * np.log1p(-electron_sag[0])

# Tunnelling integral: Boltzmann population times WKB factor. It greatly
# overestimates the rise in carrier density: most of it comes from energies
# where the WKB exponent is below one, and the density lost above the band
# edge is left out. The exact uniform-field (Airy) rise is about 0.5%.
wkb = 4 * np.sqrt(2 * tunnel_mass) * (k * T)**1.5 / (3 * q * hbar * field)
barrier_length = k * T / (q * field)
wkb_direct = 2 * quad(lambda z: np.sqrt(2 * tunnel_mass * q * field
                      * barrier_length * z) / hbar * barrier_length, 0, 1)[0]
assert np.isclose(wkb, wkb_direct, rtol=1e-7)
tunnel_gain = quad(lambda s: np.exp(s - wkb * s**1.5), 0, Y)[0]

# Higher temperature, with lifetime, mobilities and gap held fixed
hot_T = 350.0
hot_ni = ni * (hot_T / T)**1.5 * np.exp(
    -gap_eV * q / (2 * k) * (1 / hot_T - 1 / T))
hot_field = junction(V, hot_T, hot_ni)[1]
hot_rec = limit_current(V, hot_field, hot_T, hot_ni)
hot_diff = diffusion_current(V, hot_T, hot_ni)
crossover = brentq(lambda bias: np.log(diffusion_current(bias)
                   / closed_current(bias, junction(bias)[1])), 0.05, 0.6)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Forward bias", V, "V")
show("Intrinsic density", ni / 1e6, "cm^-3")
show("Doping on each side", doping / 1e6, "cm^-3")
show("Lifetime", tau * 1e9, "ns")
show("Relative permittivity", eps / epsilon_0)
show("Electron mobility", mu_n * 1e4, "cm2/Vs")
show("Hole mobility", mu_p * 1e4, "cm2/Vs")
show("Rough gap", gap_eV, "eV")
show("Tunnelling mass / electron mass", tunnel_mass / m_e)
show("Thermal voltage kT/q", vt, "V", 5)
show("Reduced bias u", V / vt, "", 5)
show("exp(u/2)", 1 / b, "", 5)
show("b = exp(-u/2)", b)
show("Built-in potential", drop + V, "V")
show("Junction drop", drop, "V")
show("Edge potential Y", Y)
show("Depletion-model peak field", field / 1e8, "MV/cm")
show("Depletion width", width * 1e9, "nm")
show("Recombination full width at half maximum", layer_width * 1e9, "nm")
show("Carrier density at n=p plane", n_mid / 1e6, "cm^-3")
show("Peak recombination rate", peak_rate / 1e6, "cm^-3 s^-1")
show("J, large-bias formula", limit / 1e4, "A/cm2")
show("J, large-bias formula in SI", limit, "A/m2")
show("J, constant-field closed form", closed / 1e4, "A/cm2")
show("Large-bias formula excess over closed form",
     100 * (limit / closed - 1), "%")
show("Fraction lost at finite edges", 100 * edge_loss, "%")
show("Poisson field at n=p plane", poisson_field / 1e8, "MV/cm")
show("J, varying Poisson field", poisson_j / 1e4, "A/cm2")
show("Poisson J / large-bias formula", poisson_j / limit)
show("Large-bias formula using Poisson field",
     limit_current(V, poisson_field) / 1e4, "A/cm2")
show("Ideality factor, varying Poisson field", 1 / slope)
show("Ideality factor, depletion-field estimate", 1 / simple_slope)
show("Neutral-region diffusion J", diff / 1e4, "A/cm2")
show("Diffusion J / large-bias recombination J", diff / limit)
show("Bias where diffusion equals recombination, constant depletion field", crossover, "V")
show("Continuity solution / flat-level recombination",
     solved_rec / flat_rec, "", 7)
show("Continuity solution / flat-level total J",
     (solved_rec + solved_diff) / (flat_rec + diff), "", 6)
show("Electron quasi-Fermi drop to n=p plane", middle_drop * 1e3, "meV")
show("Electron quasi-Fermi drop to p edge", edge_drop * 1e3, "meV")
show("Trap offset tested", offset_eV, "eV")
show("Offset-trap J / midgap J", offset_current / closed)
show("Tunnelling WKB coefficient", wkb)
show("Tunnelling integral, WKB overestimate", tunnel_gain)
show("Junction drop / gap voltage", drop / gap_eV)
show("Doping / rough band density of states", doping / band_states)
show("Higher temperature", hot_T, "K")
show("Intrinsic density at higher temperature", hot_ni / 1e6, "cm^-3")
show("Recombination J at higher temperature, large-bias formula with depletion field", hot_rec / 1e4, "A/cm2")
show("Diffusion J at higher temperature", hot_diff / 1e4, "A/cm2")
print("every check passed")
```

Printed output:

```
Temperature: 300 K
Forward bias: 0.25 V
Intrinsic density: 1e+10 cm^-3
Doping on each side: 1e+16 cm^-3
Lifetime: 10 ns
Relative permittivity: 11.7
Electron mobility: 1200 cm2/Vs
Hole mobility: 420 cm2/Vs
Rough gap: 1.12 eV
Tunnelling mass / electron mass: 0.25
Thermal voltage kT/q: 0.025852 V
Reduced bias u: 9.6704
exp(u/2): 125.87
b = exp(-u/2): 0.007945
Built-in potential: 0.7143 V
Junction drop: 0.4643 V
Edge potential Y: 8.98
Depletion-model peak field: 0.0268 MV/cm
Depletion width: 346.5 nm
Recombination full width at half maximum: 25.5 nm
Carrier density at n=p plane: 1.259e+12 cm^-3
Peak recombination rate: 6.243e+19 cm^-3 s^-1
J, large-bias formula: 3.056e-05 A/cm2
J, large-bias formula in SI: 0.3056 A/m2
J, constant-field closed form: 3.04e-05 A/cm2
Large-bias formula excess over closed form: 0.5115 %
Fraction lost at finite edges: 0.01603 %
Poisson field at n=p plane: 0.02526 MV/cm
J, varying Poisson field: 3.53e-05 A/cm2
Poisson J / large-bias formula: 1.155
Large-bias formula using Poisson field: 3.242e-05 A/cm2
Ideality factor, varying Poisson field: 1.85
Ideality factor, depletion-field estimate: 1.895
Neutral-region diffusion J: 2.25e-06 A/cm2
Diffusion J / large-bias recombination J: 0.07363
Bias where diffusion equals recombination, constant depletion field: 0.3945 V
Continuity solution / flat-level recombination: 0.9999715
Continuity solution / flat-level total J: 0.999231
Electron quasi-Fermi drop to n=p plane: 0.0001071 meV
Electron quasi-Fermi drop to p edge: 0.2397 meV
Trap offset tested: 0.1 eV
Offset-trap J / midgap J: 0.899
Tunnelling WKB coefficient: 5.298
Tunnelling integral, WKB overestimate: 0.3757
Junction drop / gap voltage: 0.4146
Doping / rough band density of states: 0.0005
Higher temperature: 350 K
Intrinsic density at higher temperature: 2.782e+11 cm^-3
Recombination J at higher temperature, large-bias formula with depletion field: 0.0005475 A/cm2
Diffusion J at higher temperature: 0.0004724 A/cm2
every check passed
```
